# When gauche conformers of an alkyl ligand become the majority: verification in Python

```python
"""Result under test: with one anti conformer and two gauche conformers higher
by E, and otherwise equal partition functions, the gauche forms together are
the majority above T* = E/(R ln 2).
Symbols: E molar energy gap, R gas constant, T temperature, f gauche fraction,
r = q_gauche/q_anti ratio of partition functions of single conformers,
phi torsion angle (0 = syn, pi = anti), V1 and V3 torsional potential terms.
Torsional energies are in kJ/mol; bead geometry is in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

R = const.R
GAP = 3.8                       # kJ/mol
E = GAP * 1000.0                # J/mol
T_star = E / (R * np.log(2.0))
CM = 100.0 * const.c            # converts cm^-1 to Hz


def gauche_fraction(T):
    ratio = 2.0 * np.exp(-E / (R * T))
    return ratio / (1.0 + ratio)


# State counting: temperature from the entropy of N independent ligands.
N = 120000


def log_count(n):
    return (gammaln(N + 1) - gammaln(n + 1) - gammaln(N - n + 1)
            + n * np.log(2.0))


def counting_temperature(n):
    return 2.0 * E / (R * (log_count(n + 1) - log_count(n - 1)))


T_count = counting_temperature(N // 2)
assert abs(T_count / T_star - 1.0) < 1e-4
for share in (0.2, 0.35, 0.6):
    T_share = counting_temperature(int(round(share * N)))
    assert abs(gauche_fraction(T_share) - share) < 1e-4
limit_share = np.argmax(log_count(np.arange(N + 1))) / N
assert abs(limit_share - 2.0 / 3.0) < 1e-4
trial_T = [counting_temperature(int(x * N)) for x in np.linspace(.05, .65, 25)]
assert np.all(np.diff(trial_T) > 0)


# Smooth torsional potential with a prescribed gap between its minima.
def potential(phi, V1, V3):
    return 0.5 * (V1 * (1 + np.cos(phi)) + V3 * (1 + np.cos(3 * phi)))


def gauche_minimum(V1, V3):
    res = minimize_scalar(lambda p: potential(p, V1, V3), bounds=(0.6, 1.6),
                          method="bounded", options={"xatol": 1e-10})
    return res.x, res.fun


def build_torsion(V3):
    V1 = brentq(lambda v: gauche_minimum(v, V3)[1] - GAP, 0.1, 10.0)
    top = minimize_scalar(lambda p: -potential(p, V1, V3), bounds=(1.6, 2.7),
                          method="bounded", options={"xatol": 1e-10})
    return V1, gauche_minimum(V1, V3)[0], top.x, -top.fun


nodes, weights = np.polynomial.legendre.leggauss(500)


def classical_crossing(V1, V3, phi_top):
    def integral(a, b, T):
        phi = 0.5 * (b - a) * nodes + 0.5 * (b + a)
        boltz = np.exp(-1000 * potential(phi, V1, V3) / (R * T))
        return 0.5 * (b - a) * np.dot(weights, boltz)
    return brentq(lambda T: integral(0, phi_top, T)
                  - integral(phi_top, np.pi, T), 200.0, 2500.0)


V3 = 14.0
V1, phi_g, phi_top, barrier = build_torsion(V3)
T_classical = classical_crossing(V1, V3, phi_top)
stiff_V3 = [14.0, 140.0, 1400.0]
stiff_T = []
for v3 in stiff_V3:
    v1, _, top_angle, _ = build_torsion(v3)
    stiff_T.append(classical_crossing(v1, v3, top_angle))
errors = np.abs(np.array(stiff_T) / T_star - 1.0)
assert np.all(np.diff(errors) < 0) and errors[-1] < 2e-3
assert T_classical < T_star

# Quantum torsion in a plane-wave basis.
inertia_uA2 = 25.0
inertia = inertia_uA2 * const.atomic_mass * 1e-20


def quantum_crossing(m_max):
    m = np.arange(-m_max, m_max + 1)
    diff = m[:, None] - m[None, :]
    kinetic = const.hbar**2 / (2 * inertia) * const.N_A / 1000
    H = np.diag(kinetic * m**2 + 0.5 * (V1 + V3))
    H = H + 0.25 * V1 * (abs(diff) == 1) + 0.25 * V3 * (abs(diff) == 3)
    levels, states = np.linalg.eigh(H)
    region = np.sinc(diff * phi_top / np.pi) * phi_top / np.pi
    in_gauche = np.einsum("in,in->n", states, region @ states)

    def excess(T):
        w = np.exp(-1000 * (levels - levels[0]) / (R * T))
        return np.dot(w, in_gauche) / w.sum() - 0.5
    return brentq(excess, 200.0, 2500.0)


T_quantum = quantum_crossing(140)
assert abs(T_quantum - quantum_crossing(110)) < 0.01
assert abs(T_quantum / T_classical - 1.0) < 5e-3


# Harmonic torsional ladders, summed level by level.
def torsion_frequency(phi):
    curvature = -0.5 * (V1 * np.cos(phi) + 9 * V3 * np.cos(3 * phi))
    return np.sqrt(curvature * 1000 / const.N_A / inertia) / (2 * np.pi)


nu_a, nu_g = torsion_frequency(np.pi), torsion_frequency(phi_g)


def ladder_sum(nu, T):
    return np.exp(-const.h * nu * np.arange(600) / (const.k * T)).sum()


def ladder_crossing(freq_a, freq_g):
    return brentq(lambda T: 2 * np.exp(-E / (R * T)) * ladder_sum(freq_g, T)
                  - ladder_sum(freq_a, T), 200.0, 2500.0)


assert abs(ladder_crossing(nu_a, nu_a) / T_star - 1.0) < 1e-8
T_ladder = ladder_crossing(nu_a, nu_g)
x_a, x_g = (const.h * nu / (const.k * T_ladder) for nu in (nu_a, nu_g))
r_ladder = np.expm1(-x_a) / np.expm1(-x_g)
assert abs(E / (R * np.log(2 * r_ladder)) / T_ladder - 1.0) < 1e-8
assert nu_g < nu_a and T_ladder < T_star
zero_point_shift = 0.5 * const.h * (nu_g - nu_a) * const.N_A / 1000

# Five-bead chain: metal with remaining ligand, three CH2, one CH3.
masses = np.array([120.0, 14.0, 14.0, 14.0, 15.0])
bond_lengths = [2.0, 1.53, 1.53, 1.53]
bend = np.radians(112.0)
force = np.array([200e-20] + [450e-20] * 3 + [1e-18] * 3 + [1e-19] * 2)


def chain(last_torsion):
    pts = [np.zeros(3), np.array([bond_lengths[0], 0.0, 0.0])]
    pts.append(pts[1] + bond_lengths[1]
               * np.array([-np.cos(bend), np.sin(bend), 0.0]))
    for length, tors in zip(bond_lengths[2:], (np.pi, last_torsion)):
        a, b, c = pts[-3:]
        axis = (c - b) / np.linalg.norm(c - b)
        normal = np.cross(b - a, axis)
        normal /= np.linalg.norm(normal)
        side = np.cross(normal, axis)
        pts.append(c + length * (-np.cos(bend) * axis + np.sin(bend)
                   * (np.cos(tors) * side + np.sin(tors) * normal)))
    return np.array(pts)


def internals(flat):
    d = np.diff(flat.reshape(-1, 3), axis=0)
    lengths = np.linalg.norm(d, axis=1)
    angles = [np.arccos(-np.dot(d[i], d[i + 1]) / lengths[i] / lengths[i + 1])
              for i in range(3)]
    torsions = []
    for i in range(2):
        n1, n2 = np.cross(d[i], d[i + 1]), np.cross(d[i + 1], d[i + 2])
        torsions.append(np.arctan2(lengths[i + 1] * np.dot(d[i], n2),
                                   np.dot(n1, n2)))
    return np.concatenate([lengths, angles, torsions])


def chain_properties(last_torsion):
    xyz = chain(last_torsion)
    flat, step = xyz.ravel(), 1e-4
    B = np.zeros((9, 15))
    for j in range(15):
        shift = np.zeros(15)
        shift[j] = step
        change = internals(flat + shift) - internals(flat - shift)
        B[:, j] = ((change + np.pi) % (2 * np.pi) - np.pi) / (2 * step)
    G = (B / np.repeat(masses, 3)) @ B.T
    root = np.sqrt(force)
    eig = np.linalg.eigvalsh(root[:, None] * G * root[None, :])
    freqs = np.sqrt(eig * 1e20 / const.atomic_mass) / (2 * np.pi)
    rel = xyz - masses @ xyz / masses.sum()
    tensor = (np.eye(3) * np.sum(masses * np.sum(rel**2, axis=1))
              - (rel * masses[:, None]).T @ rel)
    return freqs, np.sqrt(np.linalg.det(tensor))


freq_anti, rot_anti = chain_properties(np.pi)
freq_gauche, rot_gauche = chain_properties(phi_g)
r_rot = rot_gauche / rot_anti
r_vib_classical = np.prod(freq_anti / freq_gauche)
assert abs(r_rot * r_vib_classical - 1.0) < 1e-5
assert abs(r_rot - 1.0) > 1e-3      # the compensation is not trivial


def vib_ratio(T):
    beta = const.h / (const.k * T)
    return np.prod(np.expm1(-beta * freq_anti)
                   / np.expm1(-beta * freq_gauche))


T_rot_only = E / (R * np.log(2 * r_rot))
T_chain = brentq(lambda T: np.log(2 * r_rot * vib_ratio(T)) - E / (R * T),
                 200.0, 3000.0)

# Rough first-order decomposition and escape from the anti well.
A_dec, E_dec = 1e13, 130.0


def decomposition_time(T):
    return np.exp(1000 * E_dec / (R * T)) / A_dec


def conformer_time(T):
    return np.exp(1000 * barrier / (R * T)) / (2 * nu_a)


for T in (350.0, 550.0, T_star):
    assert conformer_time(T) < 1e-3 * decomposition_time(T)

print(f"Gas constant R: {R:.6f} J/(mol K)")
print(f"Gauche energy above anti E: {GAP:.1f} kJ/mol")
print(f"ln 2: {np.log(2):.6f}")
print(f"Entropy R ln 2: {R*np.log(2):.4f} J/(mol K)")
print(f"Threshold T*: {T_star:.2f} K = {T_star-const.zero_Celsius:.1f} deg C")
print(f"Threshold from state counting: {T_count:.2f} K")
print(f"Most probable gauche share over all states: {limit_share:.4f}")
for T in (350.0, 550.0, T_star):
    print(f"At {T:.1f} K: exp(-E/RT) = {np.exp(-E/(R*T)):.4f}, "
          f"gauche/anti = {2*np.exp(-E/(R*T)):.4f}, "
          f"gauche fraction = {gauche_fraction(T):.4f}")
dE = 0.4
print(f"Trial energy error: {dE:.1f} kJ/mol")
print(f"Resulting threshold shift: {T_star*dE/GAP:.1f} K")
print(f"Torsional terms V1, V3: {V1:.3f}, {V3:.1f} kJ/mol")
print(f"Gauche minimum angle: {np.degrees(phi_g):.2f} degrees")
print(f"Anti-gauche barrier angle: {np.degrees(phi_top):.2f} degrees")
print(f"Barrier above anti: {barrier:.2f} kJ/mol")
print(f"Torsional moment of inertia: {inertia_uA2:.1f} u angstrom^2")
print(f"Torsional wavenumber, anti: {nu_a/CM:.2f} cm^-1")
print(f"Torsional wavenumber, gauche: {nu_g/CM:.2f} cm^-1")
print(f"Zero-point change of gap: {zero_point_shift:.4f} kJ/mol")
print(f"Harmonic torsion ratio r at crossing: {r_ladder:.4f}")
print(f"Crossing, unequal harmonic torsions: {T_ladder:.1f} K")
print(f"Crossing, smooth potential, classical: {T_classical:.1f} K")
print(f"Crossing, smooth potential, quantum: {T_quantum:.1f} K")
for v3, T in zip(stiff_V3, stiff_T):
    print(f"Classical crossing for V3 = {v3:.0f} kJ/mol: {T:.2f} K")
print(f"Bead masses: {masses} u")
print(f"Rotational ratio gauche/anti: {r_rot:.4f}")
print(f"Classical vibrational ratio: {r_vib_classical:.4f}")
print(f"Product of the two classical ratios: {r_rot*r_vib_classical:.6f}")
print(f"Quantum vibrational ratio at T*: {vib_ratio(T_star):.4f}")
print(f"Crossing, rotational ratio alone: {T_rot_only:.1f} K")
print(f"Crossing, rotation and quantum vibration: {T_chain:.1f} K")
print(f"Rough decomposition prefactor: {A_dec:.1e} s^-1")
print(f"Rough decomposition barrier: {E_dec:.0f} kJ/mol")
for T in (350.0, 550.0, T_star):
    print(f"At {T:.1f} K: decomposition time = {decomposition_time(T):.2e} s, "
          f"conformer time = {conformer_time(T):.2e} s")
print("checks complete")
```

It prints:

```
Gas constant R: 8.314463 J/(mol K)
Gauche energy above anti E: 3.8 kJ/mol
ln 2: 0.693147
Entropy R ln 2: 5.7631 J/(mol K)
Threshold T*: 659.36 K = 386.2 deg C
Threshold from state counting: 659.36 K
Most probable gauche share over all states: 0.6667
At 350.0 K: exp(-E/RT) = 0.2710, gauche/anti = 0.5419, gauche fraction = 0.3515
At 550.0 K: exp(-E/RT) = 0.4356, gauche/anti = 0.8713, gauche fraction = 0.4656
At 659.4 K: exp(-E/RT) = 0.5000, gauche/anti = 1.0000, gauche fraction = 0.5000
Trial energy error: 0.4 kJ/mol
Resulting threshold shift: 69.4 K
Torsional terms V1, V3: 5.120, 14.0 kJ/mol
Gauche minimum angle: 62.06 degrees
Anti-gauche barrier angle: 117.94 degrees
Barrier above anti: 15.32 kJ/mol
Torsional moment of inertia: 25.0 u angstrom^2
Torsional wavenumber, anti: 85.97 cm^-1
Torsional wavenumber, gauche: 83.22 cm^-1
Zero-point change of gap: -0.0164 kJ/mol
Harmonic torsion ratio r at crossing: 1.0299
Crossing, unequal harmonic torsions: 632.5 K
Crossing, smooth potential, classical: 621.9 K
Crossing, smooth potential, quantum: 621.8 K
Classical crossing for V3 = 14 kJ/mol: 621.93 K
Classical crossing for V3 = 140 kJ/mol: 656.37 K
Classical crossing for V3 = 1400 kJ/mol: 659.07 K
Bead masses: [120.  14.  14.  14.  15.] u
Rotational ratio gauche/anti: 1.1119
Classical vibrational ratio: 0.8994
Product of the two classical ratios: 1.000000
Quantum vibrational ratio at T*: 0.9691
Crossing, rotational ratio alone: 571.9 K
Crossing, rotation and quantum vibration: 589.0 K
Rough decomposition prefactor: 1.0e+13 s^-1
Rough decomposition barrier: 130 kJ/mol
At 350.0 K: decomposition time = 2.52e+06 s, conformer time = 3.75e-11 s
At 550.0 K: decomposition time = 2.22e-01 s, conformer time = 5.53e-12 s
At 659.4 K: decomposition time = 1.99e-03 s, conformer time = 3.17e-12 s
checks complete
```
